# Why the total Fröhlich scattering rate is not the momentum relaxation rate

For an electron of energy $E$ scattered by polar optical phonons of energy $\hbar\omega$, the total scattering rate $\Gamma$ exceeds the rate of momentum loss $\Gamma_m$ by a factor that grows without limit in the unscreened parabolic-band model:

$$
\frac{\Gamma}{\Gamma_m}\;\to\;\ln\frac{4E}{\hbar\omega}\qquad (E\gg\hbar\omega).
$$

Most collisions turn the electron through a small angle. They count fully in $\Gamma$ and very little in $\Gamma_m$. In the worked example below, with rough GaAs parameters at $E=0.24$ eV, the ratio is 2.96.

## The belief and its appeal

The belief is that $1/\Gamma$, the mean time between collisions, is also the time in which the electron forgets its direction, so that $\Gamma$ may be put into a Drude formula. For a matrix element independent of angle this is correct as regards momentum loss: the final directions average to zero, and each collision removes on average the whole initial momentum. Polar scattering adds a temptation of its own. Each collision exchanges a large quantum of energy, and it is natural to suppose that so violent an event also randomizes the direction. But energy exchange and deflection are separate matters, and the Fröhlich coupling favours small momentum transfer.

## The coupling

Atomic units are used in the algebra, so $\hbar=1$ and $\omega$ is also the phonon energy. The band is parabolic and isotropic with mass $m$. The phonons have one frequency and thermal occupation $N$. Screening by carriers and Pauli blocking are left out at first.

The coupling follows from electrostatics. Let a static charge density with Fourier component $\rho_q$ couple to a phonon mode with matrix element $M_q$, in unit volume. Second-order perturbation theory lowers the energy of the mode by $|M_q|^2|\rho_q|^2/\omega$. For two unit charges a distance $\mathbf r$ apart, $|\rho_q|^2=2+2\cos(\mathbf q\cdot\mathbf r)$. The part that depends on $\mathbf r$ is an interaction with Fourier component $-2|M_q|^2/\omega$.

This must be the change in the Coulomb interaction when the lattice is allowed to respond, that is, when $\varepsilon_\infty$ is replaced by $\varepsilon_0$:

$$
-\frac{2|M_q|^2}{\omega}=\frac{4\pi}{q^2}\left(\frac1{\varepsilon_0}-\frac1{\varepsilon_\infty}\right)
\;\Rightarrow\;
|M_q|^2=\frac{2\pi\omega}{\varepsilon^* q^2},\quad
\frac1{\varepsilon^*}=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}.
$$

The factor $1/q^2$ is the source of the difference between the two rates.

## The total rate

Let $\sigma=+1$ denote absorption and $\sigma=-1$ emission, with $n_+=N$ and $n_-=N+1$. Let $\mathbf q=\mathbf k'-\mathbf k$ be the change of the electron's wave vector, and $c$ the cosine of the angle between $\mathbf q$ and $\mathbf k$. The energy condition $E'=E+\sigma\omega$ reads

$$
\frac{kqc}{m}+\frac{q^2}{2m}=\sigma\omega .
$$

The golden rule gives

$$
\Gamma_\sigma=n_\sigma\int\frac{d^3q}{(2\pi)^3}\,2\pi\,\frac{2\pi\omega}{\varepsilon^*q^2}\;
\delta\!\left(\frac{kqc}{m}+\frac{q^2}{2m}-\sigma\omega\right).
$$

The azimuth contributes $2\pi$, and the integral of the delta function over $c$ contributes $m/(kq)$. The three factors of $2\pi$ cancel $(2\pi)^3$. The $q^2$ of the volume element cancels the $1/q^2$ of the coupling, leaving

$$
\Gamma_\sigma=g\,n_\sigma\int_{|k-k'|}^{k+k'}\frac{dq}{q}=g\,n_\sigma L_\sigma,
\qquad g=\frac{\omega m}{\varepsilon^*k}.
$$

The lower limit is forward scattering and the upper limit is backward scattering. Define $k_0=\sqrt{2m\omega}$ and $x=E/\omega$. Then $k=k_0\sqrt x$ and $k'=k_0\sqrt{x+\sigma}$. Multiplying the numerator and denominator of $(k+k')/|k-k'|$ by $k+k'$, and using $|k^2-k'^2|=k_0^2$, gives

$$
L_\sigma=2\ln\!\left(\sqrt x+\sqrt{x+\sigma}\right),
$$

which is $2\,\mathrm{arsinh}\sqrt x$ for absorption and $2\,\mathrm{arcosh}\sqrt x$ for emission. Emission requires $x>1$.

## The momentum-loss rate

A collision removes the fraction $w=-qc/k$ of the initial momentum, measured along the initial direction. The energy condition gives $kqc=(\sigma k_0^2-q^2)/2$, so

$$
w=\frac{q^2-\sigma k_0^2}{2k^2}.
$$

The rate of momentum loss is the previous integral with this weight. Since $(k+k')^2-(k-k')^2=4kk'$,

$$
\int\frac{dq}{q}\,w=\frac{4kk'}{4k^2}-\frac{\sigma k_0^2}{2k^2}L_\sigma
=\frac{k'}{k}-\frac{\sigma L_\sigma}{2x},
$$

$$
\Gamma_{m,\sigma}=g\,n_\sigma\left(\frac{k'}{k}-\frac{\sigma L_\sigma}{2x}\right).
$$

The weight $q^2$ has removed the logarithm from the leading term. What remains of it is divided by $x$.

These closed forms were tested against a direct integral over final states, in which a Gaussian of width $0.002\,\omega$ stood for the delta function. For six energies from $x=0.001$ to $x=1000$, the largest relative deviation was $1.6\times10^{-5}$.

## High energy: the logarithm

Write $\ell=\ln 4x$. For large $x$, $\sqrt{x+\sigma}\approx\sqrt x\,(1+\sigma/2x)$, so that

$$
L_\sigma\approx\ell+\frac{\sigma}{2x},\qquad \frac{k'}{k}\approx1+\frac{\sigma}{2x}.
$$

Summing the branches needs two sums: $\sum n_\sigma=2N+1$ and $\sum\sigma n_\sigma=-1$. Hence

$$
\frac{\Gamma}{\Gamma_m}\approx
\frac{(2N+1)\ell-1/(2x)}{(2N+1)+(\ell-1)/(2x)}
\approx\ell-\frac{\ell(\ell-1)+1}{2x(2N+1)} .
$$

The second form expands the denominator to first order in $1/x$. The leading term does not depend on temperature, mass or coupling strength. At $x=1000$ and $N=0.3306$ the ratio is 8.276, while $\ln4x=8.294$. A tenfold rise to $x=10000$ adds 2.318, close to $\ln10=2.303$.

## Low energy: no logarithm, but still no equality

The growth is a statement about $x\gg1$. Below the emission threshold, absorption acts alone and $N$ cancels from the ratio. For $x\to0$,

$$
L_+\approx2\sqrt x\left(1-\frac x6\right),\qquad
\frac{k'}{k}=\sqrt{1+\frac1x}\approx\frac{1}{\sqrt x}\left(1+\frac x2\right).
$$

The momentum bracket is therefore

$$
\frac1{\sqrt x}\left(1+\frac x2-1+\frac x6\right)=\frac23\sqrt x ,
$$

and the ratio tends to $2\sqrt x/(\tfrac23\sqrt x)=3$.

Here the deflection angles are broad, yet the two rates differ by a factor of three. The final momentum is much larger than the initial one, so a slight forward preference returns a good part of the small initial momentum. To first order in $k/k'$, $1/q^2\propto1+2(k/k')\cos\theta$, where $\theta$ is the deflection angle. The mean of $(k'/k)\cos\theta$ is then $2\langle\cos^2\theta\rangle=2/3$, and one third of the initial momentum is lost per collision.

Just above $x=1$ the emission rate grows from zero as $\sqrt{x-1}$. Near threshold both $L_-$ and its momentum bracket equal $2\sqrt{x-1}$, because a final state with vanishing momentum retains none of the old one. Emission therefore has its own ratio of 1 there and pulls the total down. At 300 K and $\omega=0.036$ eV, the ratio falls from 3.31 just below threshold to a minimum of 1.47 at $x=1.18$, and then rises: 1.78 at $x=2$, 2.65 at $x=5$, 3.40 at $x=10$.

## Small angles are the cause

The integrand $dq/q$ means that events are spread uniformly in $\ln q$. The limits satisfy $q_{\min}q_{\max}=|k^2-k'^2|=k_0^2$, so the median momentum transfer is $k_0$ at any energy. For emission $k_0^2=k^2-k'^2$, and the median angle obeys

$$
\cos\theta=\frac{k^2+k'^2-k_0^2}{2kk'}=\frac{k'}{k},\qquad \sin\theta=\frac{k_0}{k}=\frac1{\sqrt x}.
$$

For absorption the same steps give $\sin\theta=1/\sqrt{x+1}$. Half of the events lie in a cone that narrows as the energy rises. The emission events with $q<k_0$ contribute to momentum loss only

$$
\int_{q_{\min}}^{k_0}\frac{dq}{q}\,\frac{q^2+k_0^2}{2k^2}
=\frac{k_0^2-q_{\min}^2}{4k^2}+\frac{L_-}{4x},
$$

which vanishes for large $x$, while the whole momentum bracket tends to 1.

Two controls separate the effect of angle from that of energy exchange. First, replace the coupling by an isotropic one and keep the phonon energy: at $x=6.67$ the ratio becomes 1.000000. Inelasticity alone does not produce the discrepancy.

Second, keep the Fröhlich coupling but discard all events below a fixed angle $\theta_c$. At high energy $k'\to k$ and $q^2=2k^2(1-\cos\theta)$, so $dq/q$ has magnitude $\tfrac12\,d(\cos\theta)/(1-\cos\theta)$, and $w=1-\cos\theta$. The remaining events and the remaining momentum loss, both in units of $g(2N+1)$, are

$$
\frac12\int_{-1}^{\cos\theta_c}\frac{du}{1-u}=\frac12\ln\frac{2}{1-\cos\theta_c},
\qquad
\frac12\int_{-1}^{\cos\theta_c}du=\frac{1+\cos\theta_c}{2}.
$$

Their ratio no longer depends on energy. For $\theta_c=30^\circ$ it is 1.449, and the full calculation gives 1.427, 1.447 and 1.448 at $x=10$, 100 and 1000. At $x=1000$ the cut removes 6.9% of the momentum loss, yet the ratio falls from 8.28 to 1.45. The logarithm resides in the small-angle events.

## The number

Take $m=0.067$ electron masses, $\varepsilon_\infty=10.9$, $\varepsilon_0=12.9$, $\omega=0.036$ eV, $T=300$ K and $E=0.24$ eV. Then $x=6.667$ and $N=0.3306$. The wave vectors are $k=0.06497$ and $k_0=0.02516$ Å$^{-1}$. For emission, $q$ runs from 0.00507 to 0.12486 Å$^{-1}$, so

$$
L_-=\ln\frac{0.12486}{0.00507}=3.204,\qquad
\frac{k'}{k}+\frac{L_-}{2x}=0.922+0.240=1.162 .
$$

For absorption $L_+=3.355$, and the momentum bracket is $1.0724-0.2516=0.8208$. The ratio is

$$
\frac{\Gamma}{\Gamma_m}=\frac{0.3306(3.355)+1.3306(3.204)}{0.3306(0.821)+1.3306(1.162)}
\approx\frac{5.372}{1.818}\approx2.955 .
$$

In energy units $\hbar\Gamma=0.00536$ eV and $\hbar\Gamma_m=0.00181$ eV, or 8.14 and 2.76 ps$^{-1}$. The leading logarithm alone would give 3.28.

The median emission angle is $22.8^\circ$. Of all events, 59% deflect the electron by less than $30^\circ$, and together they supply 13% of the momentum loss.

## Is $\Gamma_m$ then the right rate for transport?

Reliably so only at high energy. The rate $\Gamma_m$ describes how fast an electron of energy $E$ begins to lose momentum. Mobility depends on the whole later history, and after a collision the electron has a different energy.

Define the transport time by $\tau(E)\,\mathbf v=\int_0^\infty\langle\mathbf v(t)\rangle\,dt$ for an electron that starts with velocity $\mathbf v$. It travels for a mean time $1/\Gamma$ and then continues from its new state. A collision of type $\sigma$ keeps on average a fraction $\langle k'\cos\theta/k\rangle$ of the velocity. Multiplied by $\Gamma_\sigma$, this fraction is $A_\sigma=\Gamma_\sigma-\Gamma_{m,\sigma}$. Therefore

$$
\Gamma\,\tau(E)=1+A_+\,\tau(E+\omega)+A_-\,\tau(E-\omega).
$$

Dropping the $A$ terms gives $\tau=1/\Gamma$: the belief amounts to assuming that, on average, no velocity survives a collision. Setting all three times equal gives $\tau=1/\Gamma_m$.

For $x\gg1$ the second choice is justified. Expand $\tau(E\pm\omega)\approx\tau\pm\omega\tau'$. To leading order $A_\sigma\approx gn_\sigma(\ell-1)$, $\Gamma_m\approx g(2N+1)$ and $\tau\propto\sqrt E$, so $\omega\tau'=\tau/(2x)$. The equation becomes

$$
\Gamma_m\tau\left[1+\frac{\ell-1}{2x(2N+1)}\right]\approx1 .
$$

The correction is negative because emission outweighs absorption and carries the electron to energies where $\tau$ is shorter. At $x=200.5$ the solved equation gives $\Gamma_m\tau=0.991$.

At $E=0.24$ eV the three times are $1/\Gamma=0.123$ ps, $1/\Gamma_m=0.363$ ps and $\tau=0.336$ ps. Relative to $\tau$, the total rate gives a time 64% too short, and the momentum rate one 8% too long. Following 60,000 random collision sequences gives $0.3367\pm0.0009$ ps, in agreement with the solved equation.

For thermal electrons the verdict is less kind to $\Gamma_m$. In a nondegenerate gas the velocity correlation gives the mobility $\mu=e\langle v^2\tau\rangle/(3k_BT)$. With $v^2=2E/m$ and $\langle E\rangle=\tfrac32k_BT$, this is $e/m$ times the average of $\tau$ with weight $E^{3/2}e^{-E/k_BT}$. With polar phonons alone at 300 K:

- total rate: 5470 cm²/Vs;
- momentum-loss rate: 14100 cm²/Vs;
- solved equation: 9700 cm²/Vs.

The first is 44% too low and the second 45% too high. Replacing $\Gamma$ by $\Gamma_m$ does not repair the mobility here, because $k_BT=0.0259$ eV is below the phonon energy and the condition $x\gg1$ fails.

The sign of the second error has a likely origin below threshold, where $\Gamma\tau(E)=1+A_+\tau(E+\omega)$. If $\tau(E+\omega)$ is less than $1/\Gamma_m(E)$, the right side is less than $1+A_+/\Gamma_m=\Gamma/\Gamma_m$, and so $\tau(E)<1/\Gamma_m(E)$. An electron that has absorbed a phonon can emit one, which makes this condition plausible. Resolving the mobility by energy bears this out. Below threshold $\Gamma_m\tau$ lies between 0.46 and 0.64, and these electrons contribute about 9490 cm²/Vs with $1/\Gamma_m$ against 4400 with the solved $\tau$. Between $x=1$ and $x=3$ the net error has the opposite sign and is smaller, about 3570 against 4330 cm²/Vs, with $\Gamma_m\tau$ reaching 1.67.

## Screening and the real crystal

Static screening changes the law itself. It multiplies the squared coupling by $q^4/(q^2+q_s^2)^2$, so the logarithm is cut off at $q_s$ once $q_{\min}\ll q_s\ll k$:

$$
\int_0^{2k}\frac{q^3\,dq}{(q^2+q_s^2)^2}\approx\ln\frac{2k}{q_s}-\frac12 .
$$

The momentum integral still tends to 1. At fixed $q_s$ the ratio then grows as $\tfrac12\ln E$, half as fast as before.

The parameters are rough typical values for the central valley of GaAs. At a carrier density of $10^{17}$ cm$^{-3}$, the nondegenerate Debye value $q_s=0.0080$ Å$^{-1}$ already exceeds $q_{\min}$, and static screening lowers the ratio from 2.96 to 2.21. The gas is slightly degenerate at this density; Fermi–Dirac statistics give $q_s=0.0077$ Å$^{-1}$ and a ratio of 2.24. The static form is not reliable here, even in the sign of the change. At long wavelengths the carriers respond out of phase with a field that oscillates at the phonon frequency; the size of the response is set by their plasma energy, here 0.014 eV. In the limit of small $q$ their dielectric factor tends to $1-(0.014/0.036)^2\approx0.85$, which strengthens the coupling instead of weakening it. Since this limit is finite, the logarithm is not cut off, and the halved growth found above belongs to the static form alone. Dividing the squared coupling by $|\epsilon(q,\omega)|^2$ of a nondegenerate gas at the phonon frequency gives a ratio of about 3.3, above 2.96 rather than below it; this estimate neglects the mixing of phonon and plasmon modes. Nonparabolicity of 0.6 eV$^{-1}$, with the band overlap included, raises the unscreened ratio to 3.27. Acoustic phonons and an equal density of ionized impurities would add about 15% and 7% to $\Gamma_m$. The acoustic figure assumes a deformation potential of 7 eV and an elastic constant of $1.4\times10^{11}$ Pa, and it scales as the square of the potential (22% at 8.6 eV). Impurity scattering is itself strongly peaked in the forward direction, so it adds far more to $\Gamma$ than to $\Gamma_m$: about 70% in the Born approximation with static screening. The ratios given here are for polar phonons alone. The collision broadening due to polar phonons alone is 15% of the phonon energy, so in a pure crystal the golden rule is serviceable but not sharp; impurities at this density, together with acoustic phonons, would raise the broadening to about 26%. Final states after emission are almost empty, with occupation near $10^{-4}$.

The chosen energy lies only 0.02 eV below the onset of intervalley absorption, for an assumed valley separation of 0.29 eV and an assumed intervalley phonon energy of 0.03 eV. The entries at $x=10$ and beyond therefore describe the parabolic model, not this crystal, which reaches only the beginning of the logarithmic regime. The transport time at 0.24 eV is also a single-valley value, since one absorption carries the electron to 0.276 eV, above the onset. With a rough intervalley coupling of 5 to 10 eV/Å, $\tau$ drops from 0.336 ps to between 0.33 and 0.32 ps. The mobility of 9700 cm²/Vs is of the same size as that of pure GaAs at room temperature, but with rough parameters and other scattering omitted this is no precise confirmation.

The total rate keeps its own uses. It gives the lifetime of a momentum state and the associated broadening. Its two branches also give the mean rate of energy loss, $\omega(\Gamma_--\Gamma_+)$, because each event exchanges one quantum whatever its angle. The numerical output below lists the main computed values.

## Computed results

```
mass 0.067 m_e; eps_inf 10.9; eps_0 12.9
phonon 0.036 eV; E 0.24 eV; T 300 K
kT 0.02585 eV; phonon number N 0.3306
x = E/omega 6.667; ln(4x) 3.283
k 0.06497; k0 0.02516 1/angstrom
emission q_min 0.00507 1/angstrom
emission q_max 0.12486 1/angstrom
hbar*rate: absorption 0.001107 eV
hbar*rate: emission 0.004254 eV
hbar*momentum rate: absorption 0.000271 eV
hbar*momentum rate: emission 0.001543 eV
total 0.005361 eV = 8.144 1/ps
momentum 0.001814 eV = 2.756 1/ps
ratio total/momentum at E: 2.955
largest relative error of closed rates 1.6e-05
x 0.001: ratio 3.000; ln(4x) -5.521
x 0.5: ratio 3.173; ln(4x) 0.693
x 0.999: ratio 3.308; ln(4x) 1.385
x 2: ratio 1.781; ln(4x) 2.079
x 5: ratio 2.651; ln(4x) 2.996
x 10: ratio 3.395; ln(4x) 3.689
x 100: ratio 5.900; ln(4x) 5.991
x 1000: ratio 8.276; ln(4x) 8.294
x 10000: ratio 10.594; ln(4x) 10.597
minimum ratio above threshold 1.469 at x 1.18
median emission angle 22.8 degrees
momentum share below it 0.134
below 30 degrees: events 0.585, momentum 0.133
isotropic control ratio 1.000000
x 10: ratio without angles < 30 degrees 1.427
x 100: ratio without angles < 30 degrees 1.447
x 1000: ratio without angles < 30 degrees 1.448
its limit 1.449
momentum loss removed by cut, x 1000: 0.069
times at E: 1/total 0.1228 ps
times at E: 1/momentum 0.3628 ps
times at E: ladder 0.3364 ps
random collisions 0.3367 +- 0.0009 ps
ladder time * momentum rate at E 0.927
same product at x 200.5: 0.9914
mobility, total rate 5467 cm2/Vs
mobility, momentum rate 14062 cm2/Vs
mobility, ladder 9702 cm2/Vs
nonparabolicity 0.6 1/eV: ratio 3.265
screened at 1e+17 cm^-3: ratio 2.209
screening wave number 0.00801 1/angstrom
plasma energy 0.0137 eV
hbar*impurity momentum rate 0.000119 eV
hbar*acoustic momentum rate 0.000264 eV
acoustic/polar momentum rate at 1.5 kT 0.049
occupation: band bottom 0.230, after emission 8.6e-05
broadening hbar*total/phonon energy 0.149
margin to intervalley absorption 0.020 eV
```
